Does a flattening transistor current reveal the carriers' saturation velocity?

**Question**

Suppose a monolayer MoS₂ transistor has a channel 1 µm long, a sheet density of 10¹³ cm⁻² and a low-field mobility of 40 cm²/Vs. Its drain current rises linearly at first and then bends over. Ohm's law would give 385 µA/µm at 6 V, but the current there is 237 µA/µm, and the slope has fallen to about a quarter of its initial value.

I would divide the current per width by the charge density to get a velocity, divide the drain voltage by the length to get a field, and fit the usual velocity-saturation formula. If the fit is good, have I measured the intrinsic saturation velocity? If not, what else could bend the curve, and which measurement would tell the difference?

**Answer**

No. A good fit shows that the curve has a certain shape, and several mechanisms can produce that shape. Velocity saturation may well be present, but one steady-state curve at one gate voltage and one length does not establish it.

Let J be the current per width, V the drain voltage, L the length, n₀ the sheet density at low drain bias and μ₀ the low-field mobility. Take q > 0, so that an electron has charge −q, and count currents, voltages and velocities as magnitudes. Your analysis uses

v_app = J/(q n₀),  E = V/L.

The first relation assumes that the charge stays uniform, the second that all the voltage drops evenly along the channel. Calling the result intrinsic also assumes that the lattice stays at the ambient temperature T₀. Each assumption can fail separately.

**One curve, four explanations**

Take any smooth curve with J(0) = 0, positive slope, and a slope that never increases with V. Its initial slope is G = q n₀μ₀/L. Four models reproduce it.

1. Velocity law. With uniform charge and field, choose v(E) = J(EL)/(q n₀).

2. Changing charge. Keep the mobility constant and let the local charge Q depend on the local channel potential φ. Then J = μ₀Q(φ)dφ/dx. Since J is the same at every x, integration from source to drain gives

JL = μ₀ ∫₀ⱽ Q(φ)dφ.

Differentiating with respect to V gives Q(V) = (L/μ₀) dJ/dV. This is positive, starts at q n₀ and never increases with V.

3. Contact. Keep the channel ohmic and give the rest of the voltage to a contact: V_c = V − J/G. The curve lies below its initial tangent, so V_c ≥ 0 and the contact is passive.

4. Heating. Let the mobility depend on lattice temperature, with g the thermal conductance per area to the heat sink. The power per area is JV/L, so

T = T₀ + JV/(gL),  μ(T)/μ₀ = J/(GV).

JV rises with V, so each temperature occurs once and μ(T) is a proper function.

For example, let J = GV/√(1 + x²) with x = V/V_s. The velocity law is v = μ₀E/√(1 + x²). The charge law is Q = q n₀(1 + x²)^(−3/2). For the contact, set j = J/(GV_s), so that j² = x²/(1 + x²) and x = j/√(1 − j²). Then

V_c = V_s[j/√(1 − j²) − j].

For heating, set r = μ₀/μ = √(1 + x²) and s = (T − T₀)gL/(GV_s²). The heat balance gives s = xj = x²/r = (r² − 1)/r, hence r² − sr − 1 = 0, and the positive root is

μ₀/μ = s/2 + √(1 + s²/4).

These constructions show that the curve alone cannot decide. They do not show that every constructed law is plausible for a given material, so natural laws have to be examined next.

**Self-heating can imitate hot carriers**

Let the mobility fall as μ = μ₀T₀/T, and let heat flow vertically through the oxide. With J = q n₀v, the heat balance is

g(T − T₀) = q n₀vE.

Insert T/T₀ = 1 + q n₀vE/(gT₀) into v = μ₀E T₀/T and multiply out:

v + q n₀v²E/(gT₀) = μ₀E.

Moving the second term to the right gives

v = μ₀E(1 − v²/v_h²),  v_h² = μ₀gT₀/(q n₀).

With u = μ₀E/v_h and y = v/v_h this reads uy² + y − u = 0, so

y = [√(1 + 4u²) − 1]/(2u).

At small u, y ≈ u − u³: Ohm's law with a cubic correction. At large u, y ≈ 1 − 1/(2u), so the velocity approaches v_h although no isothermal velocity limit was put in. The temperature T/T₀ = u/y = 1 + uy meanwhile grows without bound, so a real device can follow only the early part of this approach.

Now keep the lattice at T₀ and let the carriers heat. For a nondegenerate two-dimensional gas with a parabolic band, the mean kinetic energy is kT_e, where T_e is the carrier temperature. With energy relaxation time τ and μ = μ₀T₀/T_e,

qEv = k(T_e − T₀)/τ.

The same substitution gives

v = μ₀E(1 − v²/v_s²),  v_s² = μ₀kT₀/(qτ).

This is intrinsic velocity saturation within the model, and it has the same form as the heating result. The curves coincide when v_s = v_h, that is, when

τ = n₀k/g.

L does not appear. At fixed n₀ and g, a series of lengths therefore cannot separate the two models either.

If both processes act, the lattice temperature is T_L = T₀ + q n₀vE/g and the carrier temperature is T_e = T_L + qτvE/k. If μ depends on T_e alone and τ is constant, the two temperature rises add in the denominator of v = μ₀E T₀/T_e. The form of the law survives, with plateau velocity v_b given by

1/v_b² = 1/v_s² + 1/v_h².

The measured plateau then lies below the intrinsic one.

The flat limit depends on the mobility exponent. For μ = μ₀(T₀/T)^γ one has y = u(1 + uy)^(−γ). At large uy this becomes y^(1+γ) ≈ u^(1−γ), or

J ∝ V^((1−γ)/(1+γ)).

As long as the field stays uniform, the current keeps rising for γ < 1, levels off for γ = 1 and eventually falls for γ > 1.

**The numbers in your case**

Put the channel on 90 nm of SiO₂ with conductivity 1.4 W/mK, and take 15 MW/m²K for the interface. The two thermal resistances add:

1/g = 1/(15 × 10⁶) + (90 × 10⁻⁹)/1.4 m²K/W,

so g = 7.64 MW/m²K. With q n₀ = 0.0160 C/m²,

v_h = √(0.0040 × 7.64 × 10⁶ × 300/0.0160) m/s = 2.39 × 10⁴ m/s,

or 2.39 × 10⁶ cm/s. At 6 V, μ₀E = 2.40 × 10⁴ m/s, so u ≈ 1.00 and y ≈ 0.62. The current is 0.0160 × 0.62 × 2.39 × 10⁴ ≈ 237 A/m, which is 237 µA/µm. Heating alone accounts for the current you describe.

Differentiating y = u(1 − y²) gives dy/du = (1 − y²) − 2uy dy/du, hence

dy/du = (1 − y²)/(1 + 2uy) ≈ 0.28.

This is the slope relative to its initial value, so heating gives the bend as well. The channel is at 486 K: the curve has flattened strongly but has not reached its plateau.

The hot-carrier model gives the same curve for τ = 0.18 ps. At your density the gas is slightly degenerate, but between 300 and 486 K its mean energy still rises by 0.99 kΔT, so the energy balance remains a good approximation. If both processes act with these parameters, the plateau velocity drops to 1.69 × 10⁶ cm/s and the current at 6 V to 192 µA/µm.

**A contact can set the plateau**

Let electrons enter the channel over a source barrier of height φ_B. For effective mass m and spin-valley degeneracy d, the Boltzmann flux is

J₀ = (qd/4π²) ∫₀^∞ dk_x ∫ dk_y (ħk_x/m) exp[−(φ_B + ħ²k²/2m)/kT].

The k_x integral, without the barrier factor, is kT/ħ, and the k_y integral is √(2πmkT)/ħ. Since h² = 4π²ħ²,

J₀ = qd√(2πm)(kT)^(3/2) exp(−φ_B/kT)/h².

A contact voltage V_c lowers the electron energies in the channel and reduces the return flux by the factor exp(−qV_c/kT). The net current is J = J₀[1 − exp(−qV_c/kT)]. Solving for V_c and adding the ohmic channel drop gives

V = J/G − (kT/q) ln(1 − J/J₀).

If J₀/G is much larger than kT/q, as in the example below, the channel drop dominates until J comes close to J₀. If the barrier keeps its height and width, the contact takes up all further voltage as J approaches J₀. The knee lies near V = J₀/G.

For φ_B = 0.05 eV, d = 4 and m half the free-electron mass, J₀ = 95 µA/µm. With G = 64.1 µS/µm the knee is near 95/64.1 ≈ 1.5 V. At 6 V the channel still carries only 1.5 V, a quarter of the total. With the channel charge held at q n₀, as this model assumes, J/(q n₀) is a real drift velocity, but V/L overstates its field fourfold. Doubling L leaves the plateau at 95 µA/µm, so a plateau independent of length does not prove velocity saturation.

**Pinch-off removes charge instead**

Let C be the gate capacitance per area and V_ov the gate overdrive, so that Q = C(V_ov − φ) and q n₀ = CV_ov. In the gradual-channel approximation with constant mobility, the integral for JL gives

J = μ₀C(V_ovV − V²/2)/L.

Its slope vanishes at V = V_ov. Holding J constant beyond that point, which neglects the shortening of the channel, gives

J_max = μ₀CV_ov²/(2L),  v_app = μ₀V_ov/(2L).

This apparent velocity contains no velocity limit. It is not the drift velocity at the drain either, because J/Q diverges there as Q → 0. Within this approximation any finite velocity limit would be exceeded near the drain, so such a limit has to be included there. With v = μ₀E/(1 + μ₀E/v_s), J = Qv becomes

J(1 + μ₀E/v_s) = μ₀QE.

Setting E = dφ/dx and integrating along the channel,

J(L + μ₀V/v_s) = μ₀C(V_ovV − V²/2).

Define V_a = v_sL/μ₀. Setting dJ/dV = 0 gives

(V_ov − V)(V_a + V) − (V_ovV − V²/2) = 0.

The terms V_ovV cancel, leaving V²/2 + V_aV − V_aV_ov = 0. The positive root is

V_dsat = V_a[√(1 + 2V_ov/V_a) − 1].

For V_a ≫ V_ov this tends to V_ov, ordinary pinch-off. For V_a ≪ V_ov it tends to √(2V_aV_ov), and the current approaches CV_ovv_s. Only in that second limit does the plateau divided by q n₀ give v_s.

Your 90 nm oxide needs an overdrive of 41.8 V, so pinch-off is far away at 6 V. Consider instead 10 nm of SiO₂ and L = 5 µm at the same density. Then V_ov = 4.64 V, J_max = 29.7 µA/µm and v_app = 0.19 × 10⁶ cm/s. Adding a velocity limit of 3 × 10⁶ cm/s lowers the current to 26.5 µA/µm and moves saturation to 4.38 V. The apparent velocity remains more than ten times below the limit that was put in.

**What the fit would report**

Fit all three curves with

v = μE/[1 + (μE/v_sat)^β]^(1/β),

leaving μ, v_sat and β free. None of the three contains an intrinsic velocity limit. The misfits are rms values relative to the largest velocity of each curve.

- Heating, up to 6 V: v_sat = 2.06 × 10⁶ cm/s, β = 1.7, misfit 0.06 %.
- Contact, up to 6 V: v_sat = 0.59 × 10⁶ cm/s, β = 23, misfit 0.2 %.
- Pinch-off, up to 1.5V_ov: v_sat = 0.19 × 10⁶ cm/s, β = 3.7, misfit 1.3 %.

The heated curve gives the most convincing false result. Its fitted v_sat is not even the model's own plateau velocity, 2.39 × 10⁶ cm/s, because the fit formula is not the exact law of this model and is extrapolated from a limited voltage range. The large β of the contact curve reflects its sharp knee, which is a reason for suspicion but not a proof.

**Which measurements help**

Vary the length at fixed overdrive. Long-channel pinch-off gives a plateau proportional to 1/L at a fixed knee voltage; in the second device, doubling L halves the current to 14.9 µA/µm. In the other three models the plateau stays fixed and the knee voltage grows with L, as long as the drain voltage remains small compared with the overdrive. Otherwise the charge removed by the drain lowers the current of the longer channels as well.

Measure the potential inside the channel with probes that do not disturb it. This exposes a contact drop, but it does not separate a hot lattice from hot carriers.

Vary the density. The heating plateau is q n₀v_h = √(q n₀μ₀gT₀), so halving n₀ divides it by 1.41. The hot-carrier plateau is halved. Both statements hold μ₀ fixed, and the second also holds τ fixed; since a gate may change both, they need separate checks. Below the plateau the heating factor lies between 1.41 and 2, so the difference is smaller there: at 6 V and with uniform charge the factors are 1.69 for heating and 2 for hot carriers. Halving the density also halves the overdrive, so the drain removes a larger share of the charge. This raises the two factors to about 1.8 and 2.2 and has to be corrected for. Lower the density rather than raise it: doubling it would bring the oxide field to 9.3 MV/cm, close to breakdown.

Change the heat path. With 30 nm of oxide and the same density along the whole channel, the heated model gives 263 instead of 237 µA/µm at 6 V, while a hot-carrier curve with fixed τ does not move. In a transistor, however, the thinner oxide needs an overdrive of only 13.9 V. The 6 V on the drain then removes about 22 % of the mean charge instead of 7 %, which is enough to cancel the gain from better cooling. The comparison is therefore useful only if this charge loss is corrected for, or if the heat path is changed at fixed gate capacitance. A direct measurement of lattice temperature is another test.

Use short pulses, with care. The film has a heat capacity of about 1.2 mJ/m²K, so it heats across its interface in roughly 1.2 × 10⁻³/(15 × 10⁶) s = 80 ps. The oxide, with 1.65 MJ/m³K, responds in about (90 × 10⁻⁹)² × 1.65 × 10⁶/1.4 s ≈ 10 ns. For an ideal step to 6 V, heat diffusion gives 363 µA/µm at 318 K after 10 ps, but 262 µA/µm at 439 K after 1 ns. Three quarters of the final temperature rise is already present at 1 ns. A nanosecond pulse is therefore not isothermal here, and a modest difference between pulsed and steady current does not rule out heating.

**How close this is to a real device**

The mobility, density and interface conductance are rough but plausible values for monolayer MoS₂ on SiO₂, and measured saturation velocities are a few 10⁶ cm/s. The model's v_h falls in that range, which is why heating has to be excluded before such a number is called intrinsic. A channel at 486 K is severe operation, and the gate-oxide field of 4.6 MV/cm is high in both devices.

Real mobilities need not follow 1/T. Exponents of 0.7 and 1.4 change the heated current at 6 V to 266 and 209 µA/µm, about 12 % either way. The voltage along the channel removes about 7 % of the mean charge, which lowers the heated current at 6 V to 225 µA/µm. The conductance g was also held constant over a rise of 186 K. If the interface conductance grows as T^0.65 instead, the uniform-charge values at 6 V become 245 µA/µm, 471 K and a relative slope of 0.32. For a channel 10 µm wide, the thermal resistance of the silicon adds less than 10 % to that of interface and oxide, as long as its conductivity is about 90 W/mK or more; at 60 W/mK it adds 14 %. Heat spreading in the oxide acts the other way, by less than t_ox/L = 9 %, and contacts that were perfect heat sinks would cut the mean temperature rise by about 13 % at fixed, uniform heating power, for a film 0.65 nm thick with an in-plane conductivity of 50 W/mK (10 to 17 % for 30 to 85 W/mK). At fixed voltage the cut is smaller, because a cooler channel draws more current. All three thermal corrections depend on L, so the length independence of heating is approximate.

The contact current is the least certain number. Fermi statistics lower it to 91 µA/µm, while a WKB estimate of tunnelling through a triangular barrier that falls by 0.05 eV over 5 nm adds 74 µA/µm. Both figures ignore quantum reflection at the barrier. An exact solution for an abrupt barrier with this slope and the same mass on both sides gives a total between 36 and 162 µA/µm as the band bottom of the source moves from 5 eV to 0.02 eV below the Fermi level. More importantly, the plateau requires a barrier that does not change while several volts fall across the contact. In a real device that voltage can thin the barrier, and for one as low as 0.05 eV tunnelling would then largely remove the plateau. The contact curve illustrates a fixed emission limit; it is not a prediction for this transistor.

You may call your fitted value an intrinsic saturation velocity once the channel charge and internal field are known, the lattice temperature is measured or corrected for, and the data reach far enough into saturation to fix the limit. The numerical output gives the main values used here.

Computed values

```
Mobility 40 cm2/Vs; density 1.0e+13 cm^-2
Device A: L 1 um, W 10 um, oxide 90 nm, T0 300 K
Oxide conductivity 1.4 W/mK; interface 15 MW/m2K
Total thermal conductance g: 7.64 MW/m2K
Low-field conductance G: 64.1 uS/um
Heating plateau velocity vh: 2.39 1e6 cm/s
Ohmic J at 6 V: 384.5 uA/um
Heated J at 6 V: 237.2 uA/um
Heated channel temperature: 486 K
Heated slope / initial slope: 0.275
Heated J, double L and V: 237.2 uA/um
Heated plateau ratio at double density: 1.414
Heated J with 30 nm oxide: 262.8 uA/um
Matching hot-carrier relaxation time: 0.181 ps
Both effects, plateau velocity: 1.69 1e6 cm/s
Both effects, J at 6 V: 191.8 uA/um
Film heat capacity 1.2 mJ/m2K; oxide 1.65 MJ/m3K
Film/interface time constant: 80 ps
After 0.001 ns: J 382.1 uA/um, T 302 K
After 0.01 ns: J 363.3 uA/um, T 318 K
After 1 ns: J 262.5 uA/um, T 439 K
After 10 ns: J 238.9 uA/um, T 483 K
After 1000 ns: J 237.2 uA/um, T 486 K
Contact barrier: 0.050 eV; J0 95.2 uA/um
Contact J at 6 V, L and 2L: 95.2, 95.2 uA/um
Voltage fraction across channel: 0.247
Device B: oxide 10 nm, L 5 um, Vov 4.64 V
Pinch-off J, L and 2L: 29.7, 14.9 uA/um
Pinch-off apparent velocity: 0.186 1e6 cm/s
Naive fit, heating: vsat 2.063 1e6 cm/s, beta 1.69, rms 0.06 % of max
Naive fit, contact: vsat 0.594 1e6 cm/s, beta 22.71, rms 0.19 % of max
Naive fit, pinch-off: vsat 0.190 1e6 cm/s, beta 3.70, rms 1.25 % of max
Size: heated J for exponent 0.7, 1.4: 265.7, 208.8 uA/um
Size: A overdrive 41.8 V, mean charge loss 7.2 %
Size: gate-oxide field A, B: 4.64, 4.64 MV/cm
Size: silicon / film-oxide thermal resistance: 9.3 %
Size: oxide thickness / L (fringing): 9.0 %
Size: contact cooling, healing length 65 nm, mean rise cut 13.0 %
Size: carrier energy gain / k(T-T0): 0.986
Size: contact J0 with Fermi statistics: 90.6 uA/um
Size: added tunnelling at 0.10 MV/cm: 73.9 uA/um
Size: B with vsat 3.0 1e6 cm/s: J 26.5 uA/um, Vdsat 4.38 V
Size: mean heating of B at pinch-off: 2.04 K
```
